# Why a few coupled states generally have no strictly diabatic basis: a numerical check

```python
"""
Result under test: N real electronic states P cut out of a larger space admit
a strictly diabatic basis only if their curvature
    Omega = d_x F_y - d_y F_x + [F_x, F_y],   F_i^{mn} = <m|d_i n>,
vanishes. It equals a sum over the omitted states and is generally nonzero.
Main model (hartree atomic units), coordinates x, y, trigonal symmetry:
    H = [[k x, -k y, l x], [-k y, -k x, l y], [l x, l y, gap]]
P = two lower states, n = upper eigenvector, flux = integral of Omega_12.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

KAPPA, LAM, GAP, RHO = 0.05, 0.10, 0.20, 0.50
STEP = 1e-3
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def slopes(k=KAPPA, l=LAM):
    hx = np.array([[k, 0, l], [0, -k, 0], [l, 0, 0]], float)
    hy = np.array([[0, -k, 0], [-k, 0, l], [0, l, 0]], float)
    return hx, hy


def ham(x, y, k=KAPPA, l=LAM, gap=GAP):
    hx, hy = slopes(k, l)
    return x * hx + y * hy + np.diag([0.0, 0.0, gap])


def states(x, y, **par):
    """Adiabatic states with n_3 > 0 and right-handed order (1, 2, n)."""
    e, v = np.linalg.eigh(ham(x, y, **par))
    if v[2, 2] < 0:
        v[:, 2] *= -1
    if np.linalg.det(v) < 0:
        v[:, 0] *= -1
    return e, v


def upper(x, y, **par):
    return states(x, y, **par)[1][:, 2]


def polar(a):
    u, _, vt = np.linalg.svd(a, full_matrices=False)
    return u @ vt


def quasi_frame(x, y):
    """Fixed states 1, 2 projected into P, symmetrically orthonormalized."""
    n = upper(x, y)
    return polar((np.eye(3) - np.outer(n, n))[:, :2])


def transport(path, start, **par):
    """Parallel transport by repeated projection into the local P."""
    b = start.copy()
    for x, y in path:
        n = upper(x, y, **par)
        b = polar(b - np.outer(n, n @ b))
    return b


def arc(r, end, count=4000):
    t = np.linspace(0.0, end, count + 1)[1:]
    return np.column_stack((r * np.cos(t), r * np.sin(t)))


def loop_angle(r, **par):
    n = upper(r, 0.0, **par)
    start = polar((np.eye(3) - np.outer(n, n))[:, :2])
    u = start.T @ transport(arc(r, 2 * np.pi), start, **par)
    return np.arctan2(u[1, 0], u[0, 0])


def curvature(x, y):
    """Omega_12 from the sum over the omitted state."""
    e, v = states(x, y)
    a, b = [v.T @ h @ v for h in slopes()]
    top = a[0, 2] * b[2, 1] - b[0, 2] * a[2, 1]
    return top / ((e[0] - e[2]) * (e[1] - e[2]))


def flux(r, nr=12, nphi=36):
    z, wt = np.polynomial.legendre.leggauss(nr)
    total = 0.0
    for s, q in zip(0.5 * r * (z + 1), 0.5 * r * wt):
        for t in 2 * np.pi * np.arange(nphi) / nphi:
            total += q * s * curvature(s * np.cos(t), s * np.sin(t))
    return total * 2 * np.pi / nphi


def adiabatic_coupling(x, y):
    e, v = states(x, y)
    return np.array([v[:, 0] @ h @ v[:, 1] for h in slopes()]) / (e[1] - e[0])


def derivative(fun, x, y):
    h = STEP
    return [(fun(x + h, y) - fun(x - h, y)) / (2 * h),
            (fun(x, y + h) - fun(x, y - h)) / (2 * h)]


def frame_couplings(x, y):
    b = quasi_frame(x, y)
    return np.array([b.T @ d for d in derivative(quasi_frame, x, y)])


def residual(x, y):
    return frame_couplings(x, y)[:, 0, 1]


def curl(fun, x, y):
    dx, dy = derivative(fun, x, y)
    return dx[1] - dy[0]


# General truncation test: six states, all numbers of retained states.
idx = np.arange(1, 7)
phase = np.outer(idx, idx) - 1.0
A6, B6 = 0.05 * np.cos(phase), 0.05 * np.sin(phase)
X6, Y6 = 0.3, 0.2


def eig6(x, y):
    return np.linalg.eigh(np.diag(0.2 * (idx - 1)) + x * A6 + y * B6)


E6, REF6 = eig6(X6, Y6)


def vec6(x, y):
    v = eig6(x, y)[1]
    return v * np.sign(np.sum(REF6 * v, axis=0))


def f6(x, y):
    v = vec6(x, y)
    return np.array([v.T @ d for d in derivative(vec6, x, y)])


F0 = f6(X6, Y6)
DFX, DFY = derivative(f6, X6, Y6)
a6, b6 = REF6.T @ A6 @ REF6, REF6.T @ B6 @ REF6
norms = []
for N in range(1, 7):
    fx, fy = F0[0, :N, :N], F0[1, :N, :N]
    direct = DFX[1, :N, :N] - DFY[0, :N, :N] + fx @ fy - fy @ fx
    summed = np.zeros((N, N))
    for q in range(N, 6):
        den = np.outer(E6[:N] - E6[q], E6[:N] - E6[q])
        summed += (np.outer(a6[:N, q], b6[q, :N])
                   - np.outer(b6[:N, q], a6[q, :N])) / den
    assert np.max(abs(direct - summed)) < 2e-5
    norms.append(np.linalg.norm(direct))
assert norms[0] < 1e-5 and norms[5] < 2e-5
assert min(norms[1:5]) > 1e-3

# Local curvature: four independent evaluations away from the intersection.
px, py = 0.3, 0.2
omega = curvature(px, py)
curl_ad = curl(adiabatic_coupling, px, py)
curl_quasi = curl(residual, px, py)
nx, ny = derivative(upper, px, py)
n0 = upper(px, py)
area_density = n0 @ np.cross(nx, ny)
assert np.allclose([curl_ad, curl_quasi, area_density], omega, atol=2e-4)
w_formula = np.array([n0[0] * d[1] - n0[1] * d[0] for d in (nx, ny)])
w_formula /= 1 + n0[2]
w_point = residual(px, py)
assert np.allclose(w_formula, w_point, atol=1e-7)
origin_curl = curl(residual, 0.0, 0.0)
assert abs(origin_curl - (LAM / GAP) ** 2) < 1e-5

# P stays isolated; its only internal intersection in the disk is the origin.
ratios, outer_gaps = [], []
for r in np.linspace(0.01, RHO, 40):
    for t in np.linspace(0, 2 * np.pi, 73):
        e = states(r * np.cos(t), r * np.sin(t))[0]
        ratios.append((e[1] - e[0]) / (2 * KAPPA * r))
        outer_gaps.append(e[2] - e[1])
assert min(ratios) > 0.5 and min(outer_gaps) > 0.05

# Flux, holonomy and loop integrals.
phi = flux(RHO)
holonomy = loop_angle(RHO)
angles = 2 * np.pi * np.arange(360) / 360
circle = [(RHO * np.cos(t), RHO * np.sin(t)) for t in angles]
tangents = np.column_stack((-np.sin(angles), np.cos(angles)))
w_circle = np.array([residual(*p) for p in circle])
f_circle = np.array([adiabatic_coupling(*p) for p in circle])
loop_w = 2 * np.pi * RHO * np.mean(np.sum(w_circle * tangents, axis=1))
loop_f = 2 * np.pi * RHO * np.mean(np.sum(f_circle * tangents, axis=1))
assert abs(phi - holonomy) < 2e-6
assert abs(phi - loop_w) < 2e-6
assert abs(loop_f - np.pi - phi) < 2e-6

beta = 0.5 * np.arctan(2 * LAM * RHO / GAP)
phi_closed = 2 * np.pi * (1 - np.cos(beta))
phi_k0 = loop_angle(RHO, k=0.0)
assert abs(phi_k0 - phi_closed) < 2e-6
phi_lead = np.pi * (LAM * RHO / GAP) ** 2
phi_far = loop_angle(RHO, gap=10 * GAP)
phi_far_lead = phi_lead / 100
assert abs(phi_far / phi_far_lead - 1) < 0.01

# Lower bounds on the coupling and the actual quasi-diabatic residual.
floor_circle = phi / (2 * np.pi * RHO)
max_w = np.max(np.linalg.norm(w_circle, axis=1))
max_f = np.max(np.linalg.norm(f_circle, axis=1))
z, wt = np.polynomial.legendre.leggauss(10)
square, floor_square = 0.0, 0.0
for r, q in zip(0.5 * RHO * (z + 1), 0.5 * RHO * wt):
    vals = [np.sum(residual(r * np.cos(t), r * np.sin(t)) ** 2)
            for t in angles[::10]]
    square += q * r * 2 * np.pi * np.mean(vals)
    floor_square += q * flux(r) ** 2 / (2 * np.pi * r)
rms_w = np.sqrt(square / (np.pi * RHO ** 2))
rms_floor = np.sqrt(floor_square / (np.pi * RHO ** 2))
assert max_w >= floor_circle
assert rms_floor <= rms_w < 1.05 * rms_floor

# Open line (not a closed loop): rotating by the integrated coupling
# gives a diabatic basis.
y_line = 0.1
theta = quad(lambda x: adiabatic_coupling(x, y_line)[0], -RHO, RHO,
             epsabs=1e-10)[0]
v_start, v_end = states(-RHO, y_line)[1], states(RHO, y_line)[1]
line = [(x, y_line) for x in np.linspace(-RHO, RHO, 4001)[1:]]
moved = transport(line, v_start[:, :2])
c, s = np.cos(theta), np.sin(theta)
rotated = v_end[:, :2] @ np.array([[c, -s], [s, c]])
overlap = abs(np.sum(moved * rotated, axis=0))
assert np.all(abs(overlap - 1) < 1e-8)

# Projected kinetic operator: <a|Lap b> = div W + W.W - G.
b0, h = quasi_frame(px, py), STEP
lap = (quasi_frame(px + h, py) + quasi_frame(px - h, py)
       + quasi_frame(px, py + h) + quasi_frame(px, py - h) - 4 * b0) / h ** 2
W = frame_couplings(px, py)
dWx, dWy = derivative(frame_couplings, px, py)
leak = [n0 @ d for d in derivative(quasi_frame, px, py)]
G = sum(np.outer(g, g) for g in leak)
right = dWx[0] + dWy[1] + W[0] @ W[0] + W[1] @ W[1] - G
assert np.allclose(b0.T @ lap, right, atol=2e-6)

# Two routes to one geometry give two different "diabatic" potentials.
# At this symmetric end point they differ only in the sign of V12, which a
# sign change of one state would hide; at (0, RHO) the diagonals differ too.
begin = quasi_frame(RHO, 0.0)
route_v = []
for end in (np.pi, -np.pi):
    t = transport(arc(RHO, end), begin)
    route_v.append(t.T @ ham(-RHO, 0.0) @ t)
e_end = states(-RHO, 0.0)[0]
split = e_end[1] - e_end[0]
v_up, v_down = route_v[0][0, 1], route_v[1][0, 1]
assert abs(v_up - 0.5 * split * np.sin(phi)) < 1e-6
assert abs(v_down + 0.5 * split * np.sin(phi)) < 1e-6

print(f"kappa = {KAPPA:.2f} hartree/bohr, lambda = {LAM:.2f} hartree/bohr")
print(f"Delta = {GAP:.2f} hartree, circle radius rho = {RHO:.2f} bohr")
print("Six-state model: levels 0.2(j-1) hartree, j = 1..6")
print(f"  evaluated at x = {X6:.1f}, y = {Y6:.1f} bohr")
for N, value in enumerate(norms, 1):
    print(f"  N = {N}: curvature norm = {value:.5f} bohr^-2")
print(f"Three-state model at x = {px:.1f}, y = {py:.1f} bohr:")
print(f"  Omega_12, sum over omitted state = {omega:.5f} bohr^-2")
print(f"  curl of adiabatic coupling = {curl_ad:.5f} bohr^-2")
print(f"  curl of quasi-diabatic coupling = {curl_quasi:.5f} bohr^-2")
print(f"  solid-angle density = {area_density:.5f} bohr^-2")
print(f"  quasi-diabatic w_x = {w_point[0]:.5f} bohr^-1")
print(f"  quasi-diabatic w_y = {w_point[1]:.5f} bohr^-1")
print(f"  trace of G = {np.trace(G):.5f} bohr^-2")
print(f"Omega_12 at origin = {origin_curl:.5f} bohr^-2")
print(f"Smallest (E2-E1)/(2 kappa r) in scan = {min(ratios):.4f}")
print(f"Smallest E3-E2 in scan = {min(outer_gaps):.5f} hartree")
print(f"Flux by surface quadrature = {phi:.6f} rad")
print(f"Rotation by parallel transport = {holonomy:.6f} rad")
print(f"  the same rotation = {np.degrees(holonomy):.3f} degrees")
print(f"Loop integral of quasi-diabatic w = {loop_w:.6f} rad")
print(f"Loop integral of adiabatic f = {loop_f:.6f} rad")
print(f"  after subtracting pi = {loop_f - np.pi:.6f} rad")
print(f"kappa = 0: beta = {beta:.6f} rad")
print(f"kappa = 0: flux, closed form = {phi_closed:.6f} rad")
print(f"kappa = 0: flux, transport = {phi_k0:.6f} rad")
print(f"Leading estimate pi(lambda rho/Delta)^2 = {phi_lead:.6f} rad")
print(f"Delta = {10 * GAP:.1f} hartree: flux = {phi_far:.7f} rad")
print(f"  leading estimate = {phi_far_lead:.7f} rad")
print(f"Lower bound of max coupling on circle = {floor_circle:.5f} bohr^-1")
print(f"Quasi-diabatic max on circle = {max_w:.5f} bohr^-1")
print(f"Adiabatic max on circle = {max_f:.5f} bohr^-1")
print(f"Lower bound of rms coupling in disk = {rms_floor:.5f} bohr^-1")
print(f"Quasi-diabatic rms in disk = {rms_w:.5f} bohr^-1")
print(f"Line y = {y_line:.1f} bohr: rotation angle = {theta:.5f} rad")
print(f"  largest overlap error = {np.max(abs(overlap - 1)):.1e}")
print(f"At x = {-RHO:.1f}, y = 0 bohr: E2-E1 = {split:.6f} hartree")
print(f"  V12 by upper route = {v_up:.6f} hartree")
print(f"  V12 by lower route = {v_down:.6f} hartree")
print(f"  difference = {v_up - v_down:.6f} hartree")
print(f"  difference = {(v_up - v_down) * HARTREE_EV:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
kappa = 0.05 hartree/bohr, lambda = 0.10 hartree/bohr
Delta = 0.20 hartree, circle radius rho = 0.50 bohr
Six-state model: levels 0.2(j-1) hartree, j = 1..6
  evaluated at x = 0.3, y = 0.2 bohr
  N = 1: curvature norm = 0.00000 bohr^-2
  N = 2: curvature norm = 0.01552 bohr^-2
  N = 3: curvature norm = 0.06236 bohr^-2
  N = 4: curvature norm = 0.04248 bohr^-2
  N = 5: curvature norm = 0.04797 bohr^-2
  N = 6: curvature norm = 0.00000 bohr^-2
Three-state model at x = 0.3, y = 0.2 bohr:
  Omega_12, sum over omitted state = 0.21163 bohr^-2
  curl of adiabatic coupling = 0.21168 bohr^-2
  curl of quasi-diabatic coupling = 0.21163 bohr^-2
  solid-angle density = 0.21163 bohr^-2
  quasi-diabatic w_x = -0.02619 bohr^-1
  quasi-diabatic w_y = 0.03316 bohr^-1
  trace of G = 0.45070 bohr^-2
Omega_12 at origin = 0.25000 bohr^-2
Smallest (E2-E1)/(2 kappa r) in scan = 0.7344
Smallest E3-E2 in scan = 0.18561 hartree
Flux by surface quadrature = 0.167675 rad
Rotation by parallel transport = 0.167675 rad
  the same rotation = 9.607 degrees
Loop integral of quasi-diabatic w = 0.167675 rad
Loop integral of adiabatic f = 3.309267 rad
  after subtracting pi = 0.167675 rad
kappa = 0: beta = 0.231824 rad
kappa = 0: flux, closed form = 0.168082 rad
kappa = 0: flux, transport = 0.168081 rad
Leading estimate pi(lambda rho/Delta)^2 = 0.196350 rad
Delta = 2.0 hartree: flux = 0.0019601 rad
  leading estimate = 0.0019635 rad
Lower bound of max coupling on circle = 0.05337 bohr^-1
Quasi-diabatic max on circle = 0.06117 bohr^-1
Adiabatic max on circle = 2.01493 bohr^-1
Lower bound of rms coupling in disk = 0.03975 bohr^-1
Quasi-diabatic rms in disk = 0.03995 bohr^-1
Line y = 0.1 bohr: rotation angle = -1.35646 rad
  largest overlap error = 2.2e-16
At x = -0.5, y = 0 bohr: E2-E1 = 0.060611 hartree
  V12 by upper route = 0.005058 hartree
  V12 by lower route = -0.005058 hartree
  difference = 0.010115 hartree
  difference = 0.2753 eV
ALL CHECKS PASSED
```
